# Total and channel current in an IGBT at low and high injection: a program that tests the result

```python
"""
Ratio of total to channel current in a one-dimensional IGBT.
Result under test, with u = W/L and b = mu_n/mu_p:
  low-level injection:   J/Jch = 1/(1-sech(u)),       L = sqrt(Dp*tau)
  high-level injection:  J/Jch = (1+1/b)/(1-sech(u)), L = sqrt(D*tau)
W: undepleted base width; tau: lifetime; Dn, Dp: carrier diffusivities;
D = 2*Dn*Dp/(Dn+Dp). Holes enter at x=0, channel electrons at x=W.
The independent road is a shooting solution of both drift-diffusion
equations with n=p+N and the same constant tau at every injection level.
Scaled units: x in W, densities in doping N, currents in q*Dp*N/W.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def solve_base(j, b, recomb, exit_coeff=0.0, leak=0.0, hole_drift=True):
    """Return J/Jch, the solution (p, jp)(x), and the slope function.

    recomb = W^2/(Dp*tau); p(W) = exit_coeff*jp(W);
    electron current into the emitter = leak*p(0)^2.
    """
    def slope(p, jp):
        field = (jp + (j - jp) / b) / (2 * p + 1)
        return p * field - jp if hole_drift else -jp

    def rhs(x, y):
        return [slope(y[0], y[1]), -recomb * y[0]]

    def integrate(share, dense=False):
        start = [exit_coeff * share * j, share * j]
        sol = solve_ivp(rhs, (1.0, 0.0), start, method="LSODA",
                        rtol=1e-9, atol=1e-11 * j, dense_output=dense)
        assert sol.success
        return sol

    def mismatch(share):
        p0, jp0 = integrate(share).y[:, -1]
        return (jp0 + leak * p0**2) / j - 1

    share = brentq(mismatch, 0.05, 1.0, xtol=1e-11)
    return 1 / (1 - share), integrate(share, True).sol, slope


def diffusion_gain(u):
    return 1 / (1 - 1 / np.cosh(u))


def high_gain(u, b):
    return (1 + 1 / b) * diffusion_gain(u)


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


# Both injection limits, for several widths and mobility ratios.
# Finite injection leaves relative errors of order 1e-4 in each limit.
for b_test in (2.0, 3.0):
    for u in (0.6, 1.0, 1.8):
        for high in (False, True):
            j = 1e5 if high else 1e-4
            d_ratio = 2 * b_test / (1 + b_test) if high else 1.0
            recomb = u**2 * d_ratio
            ratio, profile, slope = solve_base(j, b_test, recomb)
            expected = high_gain(u, b_test) if high else diffusion_gain(u)
            close(ratio, expected, 2e-3)
            p0 = profile(0.0)[0]
            close(p0, j * np.tanh(u) / (u * (2 if high else 1)), 2e-3)
            close(profile(0.5)[0] / p0, np.sinh(u / 2) / np.sinh(u), 2e-3)
            close(j / ratio, recomb * p0 * np.tanh(u / 2) / u, 2e-3)
            if high:
                diff = []
                for x in (0.0, 0.5, 0.9):
                    p, jp = profile(x)
                    diff.append(-d_ratio * slope(p, jp))
                    close(jp - diff[-1], j / (1 + b_test), 2e-3)
                close(diff[2] / diff[0], np.cosh(0.1 * u) / np.cosh(u), 2e-3)

# Hole drift is the cause of the larger high-level ratio.
without_drift = solve_base(1e5, 3.0, 1.0, hole_drift=False)[0]
with_drift = solve_base(1e5, 3.0, 1.0)[0]
close(without_drift, diffusion_gain(1.0), 1e-5)
close(with_drift, high_gain(np.sqrt(2 / 3), 3.0), 2e-3)
assert with_drift > 1.2 * without_drift

# Silicon example; inputs are rough typical values in cm, s, V, A.
q = const.e
temperature = 300.0
thermal_voltage = const.k * temperature / q
mu_n, mu_p = 1400.0, 470.0
doping, width, j_channel = 1e14, 100e-4, 10.0
voltage, velocity = 300.0, 1e7
b = mu_n / mu_p
dn, dp = mu_n * thermal_voltage, mu_p * thermal_voltage
d_amb = 2 * dn * dp / (dn + dp)
tau = width**2 / d_amb
tau_low = width**2 / dp
gain = high_gain(1.0, b)
j_total = gain * j_channel
p_emitter = j_total * width * np.tanh(1.0) / (2 * q * dp)
j_scale = q * dp * doping / width
recomb_device = width**2 / (dp * tau)

low_ratio = solve_base(1e-5 / j_scale, b, 1.0)[0]
close(low_ratio, diffusion_gain(1.0), 3e-3)
sweep_currents = [1e-5, 1e-3, 1e-2, 1e-1, 1.0, j_total]
sweep = [solve_base(j / j_scale, b, recomb_device)[0]
         for j in sweep_currents]
close(sweep[0], diffusion_gain(np.sqrt(recomb_device)), 3e-3)
# The doping correction at the depletion edge is of order one percent.
close(sweep[-1], gain, 0.02)
exit_ratio = solve_base(j_total / j_scale, b, recomb_device,
                        exit_coeff=dp / (width * velocity))[0]

# Finite emitter efficiency: electron current q*h*p0^2 into the emitter.
h_emitter = 1e-14
base_coeff = q * width / tau * np.tanh(0.5)
emit_coeff = q * h_emitter
p_leaky = (-base_coeff + np.sqrt(base_coeff**2
           + 4 * emit_coeff * j_channel)) / (2 * emit_coeff)
j_leak = emit_coeff * p_leaky**2
j_leaky = (1 + 1 / b) * (j_leak + q * d_amb * p_leaky
                         / (width * np.tanh(1.0)))
leaky_gain = j_leaky / j_channel
gamma = 1 - j_leak / j_leaky
# A hundredfold smaller doping isolates the high-level limit.
test_doping = doping / 100
leak_numeric = solve_base(j_leaky * width / (q * dp * test_doping), b,
                          recomb_device,
                          leak=h_emitter * test_doping * width / dp)[0]
close(leak_numeric, leaky_gain, 2e-3)

# Sensitivity to mobility: both are cut separately at the mean density.
# This is not the effect of electron-hole collisions on the ratio: they
# conserve momentum and cancel from it when n is close to p.
p_mean = p_emitter * np.tanh(0.5)
mu_cc = 1.428e20 / (p_mean * np.log(1 + 4.54e11 * p_mean**(-2 / 3)))
mu_n_cc = 1 / (1 / mu_n + 1 / mu_cc)
mu_p_cc = 1 / (1 / mu_p + 1 / mu_cc)
d_cc = 2 * thermal_voltage * mu_n_cc * mu_p_cc / (mu_n_cc + mu_p_cc)
scattering_gain = high_gain(width / np.sqrt(d_cc * tau), mu_n_cc / mu_p_cc)
# Auger coefficient of heavily doped silicon. The ambipolar value for an
# injected plasma, about 1.7e-30 cm6/s, gives a share of about 5 %.
auger_coeff = 4e-31
auger_share = auger_coeff * p_emitter**2 * tau

# Hot device: rough power laws for mobility and lifetime.
hot = 400.0
mu_n_hot = mu_n * (hot / temperature)**-2.4
mu_p_hot = mu_p * (hot / temperature)**-2.2
tau_hot = tau * (hot / temperature)**1.5
d_hot = (2 * const.k * hot / q * mu_n_hot * mu_p_hot
         / (mu_n_hot + mu_p_hot))
hot_gain = high_gain(width / np.sqrt(d_hot * tau_hot), mu_n_hot / mu_p_hot)

# Depletion layer with both carriers at the same fixed velocity;
# electron-started avalanche only. The ionization fit is extrapolated below
# its field range, so the multiplication depends strongly on the fit: at
# 600 V other standard fits give an increase of about 3 % or almost none.
permittivity = 11.7 * const.epsilon_0 / 100
net_charge = doping + (j_total - 2 * j_channel) / (q * velocity)


def depletion(v):
    wd = np.sqrt(2 * permittivity * v / (q * net_charge))
    peak = q * net_charge * wd / permittivity

    def field(x):
        return peak * (1 - x / wd)

    close(quad(field, 0, wd)[0], v, 1e-8)
    ionization = quad(lambda x: 7.03e5 * np.exp(-1.231e6
                      / max(field(x), 1.0)), 0, wd, limit=200)[0]
    return wd, peak, np.exp(ionization)


wd, peak, mult = depletion(voltage)
mult_600 = depletion(600.0)[2]
pulse, heat_capacity = 10e-6, 1.66
heating = j_total * voltage * pulse / (heat_capacity * (width + wd))

print(f"sech(1): {1/np.cosh(1):.5f}")
print(f"diffusion-only J/Jch at W=L: {diffusion_gain(1):.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"electron, hole mobility: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"mobility ratio b: {b:.3f}")
print(f"Dn, Dp, ambipolar D: {dn:.2f}, {dp:.2f}, {d_amb:.2f} cm2/s")
print(f"base doping: {doping:.1e} cm^-3")
print(f"undepleted width W: {width*1e4:.0f} um")
print(f"lifetime for W=L, high level: {tau*1e6:.2f} us")
print(f"lifetime for W=L, low level: {tau_low*1e6:.2f} us")
print(f"regime current scale qDpN/W: {j_scale:.4f} A/cm2")
print(f"low-level device, J=1e-5 A/cm2, solved J/Jch: {low_ratio:.4f}")
print(f"channel current density: {j_channel:.1f} A/cm2")
print(f"high-level J/Jch at W=L: {gain:.4f}")
print(f"high-level alpha: {1-1/gain:.4f}")
print(f"total current density: {j_total:.2f} A/cm2")
print(f"hole current density at W: {j_total-j_channel:.2f} A/cm2")
print(f"drift part J/(1+b): {j_total/(1+b):.2f} A/cm2")
print(f"emitter-side hole density: {p_emitter:.3e} cm^-3")
print("fixed high-level device, constant lifetime, full solution:")
for current, value in zip(sweep_currents, sweep):
    print(f"  J={current:.4g} A/cm2: J/Jch={value:.4f}")
print(f"fixed device W/Lp at low level: {np.sqrt(recomb_device):.4f}")
print(f"drift test (b=3, W=Lp, high level), drift off: {without_drift:.4f}")
print(f"drift test, drift on: {with_drift:.4f}")
print(f"edge carrier velocity: {velocity:.1e} cm/s")
print(f"J/Jch with finite edge velocity: {exit_ratio:.4f}")
print(f"emitter recombination parameter h: {h_emitter:.1e} cm4/s")
print(f"with emitter loss, hole density: {p_leaky:.3e} cm^-3")
print(f"with emitter loss, electron loss: {j_leak:.2f} A/cm2")
print(f"with emitter loss, total current: {j_leaky:.2f} A/cm2")
print(f"with emitter loss, efficiency: {gamma:.4f}")
print(f"with emitter loss, J/Jch: {leaky_gain:.4f}")
print(f"mean hole density: {p_mean:.3e} cm^-3")
print(f"cut mobilities n, p: {mu_n_cc:.0f}, {mu_p_cc:.0f} cm2/Vs")
print(f"J/Jch, mobilities cut separately: {scattering_gain:.4f}")
print(f"Auger coefficient, heavily doped Si: {auger_coeff:.1e} cm6/s")
print(f"Auger/lifetime rate at emitter with it: {100*auger_share:.2f} %")
print(f"J/Jch at {hot:.0f} K: {hot_gain:.4f}")
print(f"depletion voltage: {voltage:.0f} V")
print(f"net depletion charge density / q: {net_charge:.3e} cm^-3")
print(f"depletion width: {wd*1e4:.1f} um")
print(f"peak field: {peak/1e6:.4f} MV/cm")
print(f"extrapolated multiplication at 300 V: {mult:.4f}")
print(f"extrapolated multiplication at 600 V, same charge: {mult_600:.4f}")
print(f"pulse length: {pulse*1e6:.0f} us")
print(f"heat capacity: {heat_capacity:.2f} J/cm3K")
print(f"pulse heating, mean over W and depletion layer: {heating:.2f} K")
print("verified")
```

Output:

```
sech(1): 0.64805
diffusion-only J/Jch at W=L: 2.8413
temperature: 300 K
electron, hole mobility: 1400, 470 cm2/Vs
mobility ratio b: 2.979
Dn, Dp, ambipolar D: 36.19, 12.15, 18.19 cm2/s
base doping: 1.0e+14 cm^-3
undepleted width W: 100 um
lifetime for W=L, high level: 5.50 us
lifetime for W=L, low level: 8.23 us
regime current scale qDpN/W: 0.0195 A/cm2
low-level device, J=1e-5 A/cm2, solved J/Jch: 2.8416
channel current density: 10.0 A/cm2
high-level J/Jch at W=L: 3.7952
high-level alpha: 0.7365
total current density: 37.95 A/cm2
hole current density at W: 27.95 A/cm2
drift part J/(1+b): 9.54 A/cm2
emitter-side hole density: 7.424e+16 cm^-3
fixed high-level device, constant lifetime, full solution:
  J=1e-05 A/cm2: J/Jch=2.1810
  J=0.001 A/cm2: J/Jch=2.1966
  J=0.01 A/cm2: J/Jch=2.3124
  J=0.1 A/cm2: J/Jch=2.7877
  J=1 A/cm2: J/Jch=3.4232
  J=37.95 A/cm2: J/Jch=3.7673
fixed device W/Lp at low level: 1.2237
drift test (b=3, W=Lp, high level), drift off: 2.8413
drift test, drift on: 5.1171
edge carrier velocity: 1.0e+07 cm/s
J/Jch with finite edge velocity: 3.7666
emitter recombination parameter h: 1.0e-14 cm4/s
with emitter loss, hole density: 4.745e+16 cm^-3
with emitter loss, electron loss: 3.61 A/cm2
with emitter loss, total current: 29.08 A/cm2
with emitter loss, efficiency: 0.8759
with emitter loss, J/Jch: 2.9079
mean hole density: 3.431e+16 cm^-3
cut mobilities n, p: 897, 396 cm2/Vs
J/Jch, mobilities cut separately: 3.4636
Auger coefficient, heavily doped Si: 4.0e-31 cm6/s
Auger/lifetime rate at emitter with it: 1.21 %
J/Jch at 400 K: 4.0520
depletion voltage: 300 V
net depletion charge density / q: 1.112e+14 cm^-3
depletion width: 59.1 um
peak field: 0.1016 MV/cm
extrapolated multiplication at 300 V: 1.0016
extrapolated multiplication at 600 V, same charge: 1.1132
pulse length: 10 us
heat capacity: 1.66 J/cm3K
pulse heating, mean over W and depletion layer: 4.31 K
verified
```
